# Cluster perturbation theory for the Hubbard chain from a strong-coupling expansion

## 1. What symmetry and dimensions fix

Cut a Hubbard chain into clusters and write $H=H_0+V$. Here $H_0$ is a sum of separate cluster Hamiltonians, each with its full interaction, and

$$V=\sum_{A\neq B}\sum_{a\in A,\,b\in B}\sum_\sigma V_{ab}\,c^\dagger_{a\sigma}c_{b\sigma}$$

is the hopping between clusters. We want the Green function $G$ of the whole chain from the Green function $G_c$ of isolated clusters, for weak $V$.

Change the phase of all operators on cluster $A$, $c_a\to e^{i\theta_A}c_a$, with a separate angle for each cluster. $H_0$ does not change, because it conserves the particle number of each cluster. The hopping changes as $V_{AB}\to e^{-i(\theta_A-\theta_B)}V_{AB}$, and the block $G_{AB}$ computed with the new hopping acquires the same factor. Two consequences follow.

- Inside a cluster, $G_{AA}$ carries no phase. Its first correction contains $V_{AB}V_{BA}$ and is of second order.
- Between clusters, the first-order part of $G_{AB}$ must be linear in $V_{AB}$ itself.

The inverse $G^{-1}$ transforms in the same way and has the dimension of energy, as $V$ does. To first order, then, $(G^{-1})_{AB}$ is $V_{AB}$ with dimensionless coefficients.

For $U=0$ the coefficient is known. If $h$ is the one-particle matrix inside the clusters, measured from the chemical potential, the equation of motion is $(\omega-h-V)G=1$, while $G_c^{-1}=\omega-h$. Hence

$$G^{-1}=G_c^{-1}-V\qquad(U=0).$$

Symmetry does not say whether the interaction changes the coefficient $-1$. That takes a calculation.

## 2. Two clusters, first order

Set $\hbar=1$ and work at inverse temperature $\beta$, with $H_0$ including $-\mu N$. Define

$$G_{ab}(\tau)=-\langle T\,c_a(\tau)c_b^\dagger(0)\rangle ,$$

and write $g$ for the same function of an isolated cluster. Treating $V$ as the perturbation,

$$G_{ab}(\tau)=-\frac{\langle T\,c_a(\tau)c^\dagger_b(0)\,e^{-\int_0^\beta d\tau_1V(\tau_1)}\rangle_0}{\langle T\,e^{-\int_0^\beta d\tau_1V(\tau_1)}\rangle_0}.$$

The interaction is in $H_0$, so Wick's theorem is not available. What remains is weaker but sufficient: the density operator of $H_0$ is a product over clusters, so averages factorize into cluster averages, and each of these vanishes unless it conserves particle number.

Take $a\in A$ and $b\in B$. The denominator has no first-order term, since $\langle V\rangle_0=0$. In the numerator the two minus signs cancel:

$$G^{(1)}_{ab}(\tau)=\int_0^\beta d\tau_1\sum_{m\in A,\,n\in B}V_{mn}\,\langle T\,c_a(\tau)c_b^\dagger(0)c_m^\dagger(\tau_1)c_n(\tau_1)\rangle_0 .$$

Moving $c^\dagger_m$ past $c_b^\dagger$ gives one minus sign, and exchanging $c_b^\dagger$ with $c_n$ gives another. The average becomes

$$\langle T\,c_a(\tau)c_m^\dagger(\tau_1)\rangle_A\,\langle T\,c_n(\tau_1)c_b^\dagger(0)\rangle_B=(-g_{am})(-g_{nb}),$$

so that

$$G^{(1)}_{ab}(\tau)=\int_0^\beta d\tau_1\sum_{mn}g_{am}(\tau-\tau_1)V_{mn}\,g_{nb}(\tau_1).$$

In Matsubara frequency the convolution is a product. With $G_c$ the block-diagonal matrix of cluster functions,

$$G=G_c+G_cVG_c+O(V^2).$$

To invert, write $G=(1+G_cV)G_c+O(V^2)$. Then $G^{-1}=G_c^{-1}(1-G_cV)+O(V^2)$, or

$$\boxed{G^{-1}=G_c^{-1}-V+O(V^2)}$$

The interaction leaves the coefficient at $-1$: one hop uses one particle line in each cluster, and that line is the full interacting $g$. Cluster perturbation theory (CPT) drops the $O(V^2)$ term and keeps the inverse as it stands. The expansion is called strong-coupling because $V$ is the perturbation, while $U$ is treated without approximation inside each cluster.

## 3. Second order: what is kept and what is lost

Solving $G^{-1}=G_c^{-1}-V$ for $G$ produces $G_cVG_cVG_c$ and all higher terms of this kind. Are they the right ones?

Take $a$ and $b$ in the same cluster $A$. The exponential supplies $\tfrac12\int\!\!\int V(\tau_1)V(\tau_2)$. One hop must enter $A$ and the other must leave it towards the same neighbour $B$. The two assignments of times are equal and cancel the factor $\tfrac12$. With $m,n\in A$ and $p,q\in B$, the numerator gives

$$-\int\!\!\int V_{mp}V_{qn}\langle T\,c_a(\tau)c_b^\dagger(0)\,c_m^\dagger(\tau_1)\,[c_p(\tau_1)c_q^\dagger(\tau_2)]\,c_n(\tau_2)\rangle_0 .$$

The bracketed pair can be taken out without a sign, and its average is $-g_{pq}(\tau_1-\tau_2)$. Define the excursion through the neighbours,

$$\Delta_{mn}(\tau)=\sum_{B}\sum_{pq\in B}V_{mp}\,g_{pq}(\tau)V_{qn}.$$

The numerator is then $+\int\!\!\int\Delta_{mn}(\tau_1-\tau_2)F$, where

$$F=\langle T\,c_a(\tau)c_b^\dagger(0)c_m^\dagger(\tau_1)c_n(\tau_2)\rangle_A .$$

By the same steps, the denominator has the second-order part $Z_2=-\int\!\!\int\Delta_{mn}\langle T\,c_m^\dagger(\tau_1)c_n(\tau_2)\rangle$. Expanding the quotient adds $-g_{ab}Z_2$, with $g_{ab}=-\langle T\,c_ac_b^\dagger\rangle$. Hops that do not touch $A$ factor out and cancel. The result is

$$G^{(2)}_{ab}=\int\!\!\int\Delta_{mn}(\tau_1-\tau_2)\left[F-\langle T\,c_ac_b^\dagger\rangle\langle T\,c_m^\dagger c_n\rangle\right].$$

Now split off the other pairing by defining the two-particle cumulant

$$C=F-\langle T\,c_ac_b^\dagger\rangle\langle T\,c_m^\dagger c_n\rangle+\langle T\,c_ac_m^\dagger\rangle\langle T\,c_b^\dagger c_n\rangle .$$

Since $\langle T\,c_ac_m^\dagger\rangle=-g_{am}(\tau-\tau_1)$ and $\langle T\,c_b^\dagger c_n\rangle=+g_{nb}(\tau_2)$, the bracket equals $C+g_{am}g_{nb}$. Therefore

$$G^{(2)}_{AA}=g\,\Delta\,g+K,\qquad K_{ab}=\int\!\!\int\sum_{mn,\sigma}\Delta_{mn}(\tau_1-\tau_2)\,C .$$

The first term is the diagonal block of $G_cVG_cVG_c$, which CPT contains. The second, $K$, is lost. In it a particle of either spin leaves the cluster and returns, while the cluster remembers the particle injected at time $0$. For $U=0$, Wick's theorem makes $C$ vanish.

For $a\in A$ and $b\in B$ with $A\neq B$, number conservation permits only a path through a third cluster, $V_{AC}$ followed by $V_{CB}$. A direct hop $V_{AB}$ already balances every cluster, so a second hop between different clusters would unbalance two of them. Each cluster on the path contributes a single two-point function, and the term is again a block of $G_cVG_cVG_c$. Thus $K$ is block-diagonal, and inversion through second order gives

$$G^{-1}=G_c^{-1}-V-G_c^{-1}KG_c^{-1}+O(V^3).$$

A limit where $K$ can be checked is a pair of atoms at finite temperature, with $U=4t$, level $-1.5t$, $\beta=2/t$ and $\tau=0.7/t$. Direct integration of the cumulant gives $K=-0.0733$ per squared hopping, in units of $1/t^2$. The exact $G(\tau)$ minus the CPT one, divided by the squared hopping and extrapolated to weak hopping, gives the same number. With $U=0$ the integral vanishes to rounding.

A second check joins two dimers by a hopping $\lambda$, at zero temperature and half filling ($\mu=U/2$), with $U=8t$ and $\omega=i\,t$. When $\lambda$ is halved from $0.10t$ to $0.05t$, the largest error of $G$ inside a dimer falls from $7.95\times10^{-5}$ to $1.99\times10^{-5}$ (in $1/t$), a factor $4.00$. Between the dimers it falls from $3.48\times10^{-5}$ to $4.35\times10^{-6}$, a factor $8.0$. The errors are of second and third order. The third order is what the phase argument requires: with two clusters, $G_{AB}$ is odd in $\lambda$, and its linear term is already correct.

For the chain we shall set $V$ equal to the full hopping $t$. The expansion then has no small parameter, except that only one bond in $L$ is treated perturbatively. Its accuracy has to be examined, not assumed.

## 4. From two clusters to the chain

Let every cluster be an open segment of $L$ sites, and place site $a=1,\dots,L$ of cluster $n$ at $nL+a$, with lattice constant 1. The hopping is $-t$. The tiling repeats with period $L$, so $G$ and $V$ are diagonalized in the cluster index by

$$V_{ab}(k)=\sum_{n'}V_{na,n'b}\,e^{ik(n'-n)L}.$$

The last site of a cluster is joined to the first site of the next, so the nonzero elements are

$$V_{L1}(k)=-t\,e^{ikL},\qquad V_{1L}(k)=-t\,e^{-ikL}.$$

The CPT equation is now an $L\times L$ matrix equation for each $k$:

$$G(k,\omega)^{-1}=G_c(\omega)^{-1}-V(k).$$

The physical momentum operator is $c_k=(N_cL)^{-1/2}\sum_{na}e^{-ik(nL+a)}c_{na}$, with $N_c$ the number of clusters. Inserting it on both sides of $G$ gives the momentum-diagonal element

$$\mathcal G(k,\omega)=\frac1L\sum_{ab}e^{-ik(a-b)}G_{ab}(k,\omega).$$

In the true chain this is the whole answer. In CPT the bonds inside and between clusters are treated differently, so elements connecting $k$ to $k+2\pi j/L$ also appear. Averaging $G$ over the $L$ positions of the tiling removes them and leaves $\mathcal G$ unchanged.

The limit $U=0$ tests the phases. The vector $u_a=e^{ika}/\sqrt L$ should be an eigenvector of $h+V(k)$. Apart from the factor $1/\sqrt L$, row $L$ gives

$$-t\left[e^{ik(L-1)}+e^{ikL}e^{ik}\right]=-2t\cos k\;e^{ikL},$$

and the other rows give the same eigenvalue. Thus $\mathcal G=1/(\omega+2t\cos k)$, the band of the uncut chain.

## 5. Poles and weights

From here on $T=0$, with half filling, $\mu=U/2$, and even $L$, for which the cluster ground state is unique in the cases computed. If it were degenerate, an arbitrarily weak $V$ could split it, and the limits $T\to0$ and $V\to0$ need not commute. Two half-filled atoms joined by $t$ are an example: CPT gives the inverse $\omega+t-U^2/4\omega$ for the bonding function, while the $T=0$ result of Section 6, $\omega+t-(U^2/4)/(\omega-3t)$, differs from it already at first order in $t$.

The Lehmann representation of the cluster function is

$$G_c(\omega)=Q\,(\omega-\Lambda)^{-1}Q^\dagger .$$

The diagonal matrix $\Lambda$ holds the energies $E_0-E_m^{(N-1)}-\mu$ for removal and $E_m^{(N+1)}-E_0-\mu$ for addition, where these $E$ do not include $-\mu N$. $Q$ holds the matrix elements of $c_a$. The anticommutator $\{c_a,c_b^\dagger\}=\delta_{ab}$ gives $QQ^\dagger=1$.

With $D=(\omega-\Lambda)^{-1}$, the CPT series is

$$G=Q\left[D+D\,(Q^\dagger VQ)\,D+\dots\right]Q^\dagger .$$

Summing it gives

$$G(k,\omega)=Q\left[\omega-M(k)\right]^{-1}Q^\dagger,\qquad M(k)=\Lambda+Q^\dagger V(k)Q .$$

The series converges for large $|\omega|$. Both sides are rational functions of $\omega$, so the equality holds elsewhere too. $M(k)$ is Hermitian, with real eigenvalues $E_\nu$ and eigenvectors $x_\nu$. The spectral function is therefore

$$A(k,\omega)=\sum_\nu w_\nu\,\delta(\omega-E_\nu),\qquad w_\nu=|u^\dagger Qx_\nu|^2\ge0 .$$

Two sum rules check this form. The total weight is $u^\dagger QQ^\dagger u=1$. The first moment is $u^\dagger QMQ^\dagger u=u^\dagger(Q\Lambda Q^\dagger+V)u$, in which

$$(Q\Lambda Q^\dagger)_{ab}=\langle\{[c_a,H_0],c_b^\dagger\}\rangle=-t_{ab}+\left(U\langle n_{a\downarrow}\rangle-\mu\right)\delta_{ab},$$

where $t_{ab}=t$ for neighbours in the cluster and zero otherwise. Particle-hole symmetry gives $\langle n_{a\downarrow}\rangle=\tfrac12$, so the last term vanishes and the first moment is $-2t\cos k$. The centre of the spectrum follows the free band even when a gap splits it.

## 6. Dimers in closed form

For $L=2$ everything can be done by hand. Let $X$ exchange the two sites. The bonding orbital has $X=1$ and energy $-t$; the antibonding one has $X=-1$ and energy $+t$. The two-electron ground state mixes the configurations with both electrons bonding or both antibonding. In this basis

$$H=\frac U2+\begin{pmatrix}-2t&U/2\\U/2&2t\end{pmatrix},\qquad E_0=\frac U2-R,\qquad R=\sqrt{4t^2+U^2/4}.$$

The probabilities $p_b$ and $p_a$ of the two configurations obey $p_b+p_a=1$ and $p_b-p_a=2t/R$.

Removing a bonding electron leaves energy $-t$, which puts a pole at $E_0+t-U/2=t-R$ with weight $p_b$. Adding one to the antibonding pair gives a three-electron state of energy $U+t$, and a pole at $t+R$ with weight $p_a$. So

$$G_b=\frac{p_b}{\omega-t+R}+\frac{p_a}{\omega-t-R}=\frac{\omega-t-R(p_b-p_a)}{(\omega-t)^2-R^2}=\frac{\omega-3t}{(\omega+t)(\omega-3t)-U^2/4}.$$

Its inverse is $\omega+t-(U^2/4)/(\omega-3t)$. The antibonding function follows from $t\to-t$. Both are contained in the self-energy matrix

$$\Sigma=\frac{U^2}{4}\,(\omega-3tX)^{-1}.$$

CPT keeps this $\Sigma$ and replaces $-tX$ by $h(k)=-tX+V(k)$. A self-energy of this form arises from eliminating a second pair of levels, so the CPT poles are the eigenvalues of

$$\begin{pmatrix}h(k)&U/2\\U/2&3tX\end{pmatrix},\qquad h_{12}(k)=-t\,(1+e^{-2ik}).$$

At $k=\pi/2$ the element $h_{12}$ vanishes. For $X=\pm1$ the poles obey $E(E\mp3t)=U^2/4$, and the two closest to zero are $\pm\tfrac12(\sqrt{U^2+9t^2}-3t)$. Their separation is

$$E_{\rm gap}=\sqrt{U^2+9t^2}-3t .$$

It vanishes at $U=0$ and tends to $U$ for $t\to0$, as it should, but only these end points are exact. The Lieb-Wu gap of the infinite chain, $U-4t+8t\int_0^\infty J_1(x)\,[x(1+e^{xU/2t})]^{-1}dx$, is $0.17t$ at $U=2t$, where the dimer formula gives $0.61t$, and it approaches $U-4t$ at large $U$, where the formula approaches $U-3t$. For $U=8t$ it is $\sqrt{73}\,t-3t=5.54t$. The isolated dimer has $2(R-t)=2(4.472-1)t=6.94t$. A scan over momentum finds the smallest CPT gap of the dimer tiling at $k=\pi/2$, equal to the closed form.

## 7. How good is it at full hopping?

A ring of six sites can be diagonalized completely and also tiled by three dimers. At $U=8t$ and $\omega=4i\,t$, the largest $|\mathcal G(k)|$ of the ring is $0.144/t$. Relative to this value, the largest error over the six momenta is $0.0087/0.144=6\%$ for CPT and $0.0199/0.144=14\%$ for uncoupled dimers.

The occupation per spin at $k=0$ is $0.796$ in the ring, $0.765$ in CPT and $0.724$ without coupling. CPT is $4\%$ below the ring value, the uncoupled dimers $9\%$. First-order coupling removes more than half of each of these two errors. The frequency $4i\,t$ is a favourable one, since the sum rules fix $\mathcal G$ at large $|\omega|$. At $\omega=i\,t$ the errors are $22\%$ for CPT and $37\%$ without coupling, and at $\omega=0$ they are $26\%$ and $42\%$, so there the coupling removes less than half. The rest comes from the neglected terms. $K$ is the first of them but does not dominate at full hopping: it lowers the largest error at $4i\,t$ from $6.1\%$ to $5.5\%$ when added to $G$, and to $4.7\%$ when included in $G^{-1}$ as in Section 3, by less than a quarter either way.

## 8. Spectral function of the half-filled chain

For $U=8t$ the single-particle gaps, in units of $t$, are

| $L$ | isolated cluster | CPT |
|---|---|---|
| 2 | 6.94 | 5.54 |
| 4 | 5.82 | 5.20 |
| 6 | 5.38 | 5.04 |

The CPT gap depends less on cluster size, but it still falls by $0.15t$ from $L=4$ to $L=6$. The value $5.0t$ is therefore not converged. Clusters of 8 and 10 sites give $4.96t$ and $4.90t$, and the Lieb-Wu gap of the infinite chain is $4.68t$, so the $L=6$ value is about $8\%$ too large.

For $L=6$ the electron-removal side ($\omega<0$) has these two strongest poles at each momentum, with weights in brackets. The last column is the occupation per spin, the sum of all removal weights.

| $k/\pi$ | poles ($t$) | $n(k)$ |
|---|---|---|
| 0 | −4.58 [0.438], −3.23 [0.202] | 0.780 |
| 0.25 | −3.39 [0.187], −3.00 [0.180] | 0.725 |
| 0.5 | −2.52 [0.248], −6.27 [0.064] | 0.500 |
| 0.75 | −3.39 [0.073], −5.86 [0.045] | 0.275 |
| 1 | −5.07 [0.153], −6.12 [0.042] | 0.220 |

The edge of the removal spectrum is the pole at $k=\pi/2$, and $2\times2.52t=5.04t$ reproduces the gap. (The program scans $0\le k\le\pi/L$ and reports this edge at $\pi/6=\pi/2-2\pi/L$, which has the same $V(k)$ and hence the same pole energies.) The occupation satisfies $n(k)+n(\pi-k)=1$, for example $0.780+0.220=1$. Free electrons would have no removal weight at $k=\pi$; here $22\%$ of the weight lies there.

At $k=0$ the two strongest poles are $1.35t$ apart and carry $0.640/0.780=82\%$ of the removal weight. It is tempting to read them as traces of separate spin and charge excitations. With six-site clusters this remains a conjecture, since the calculation does not identify the excitations. The numbers also depend on cluster size: for $L=4,6,8$ the two poles lie at $-4.47t,-4.58t,-4.66t$ and $-3.32t,-3.23t,-3.18t$, and their share of the removal weight falls from $99\%$ through $82\%$ to about $70\%$ as more poles appear. The charge and spin lines of the Bethe-ansatz solution lie at $-4.93t$ and $-3.07t$ at $k=0$.

The pole at $-3.39t$ occurs at both $k=\pi/4$ and $3\pi/4$. The exact equality of the two energies belongs to the method. $V(k)$ has period $2\pi/L=\pi/3$, and these momenta reduce to $-\pi/12$ and $+\pi/12$. Since $\Lambda$ and $Q$ are real, $M(-k)=M(k)^*$ has the same eigenvalues as $M(k)$. The two momenta share all pole energies and differ in the weights; the same holds for any pair $k$, $\pi-k$ when $L$ is even. This does not make the feature an artefact: in the Bethe-ansatz solution of the infinite chain the charge (holon) line is symmetric about $k=\pi/2$ and lies at $-3.37t$ at both momenta. The closeness of $-3.39t$ to $-3.37t$ is not a sign of convergence, however. For $L=8$ the strongest removal poles lie at $-3.03t$ and near $-3.25t$ for $k=\pi/4$, and at $-3.58t$ for $k=3\pi/4$. At $k=\pi/2$ and $\pi$ the strongest poles move only to $-2.48t$ and $-5.04t$, with about a tenth less weight, and $n(k)$ changes by less than $0.005$.

To draw $A(k,\omega)$, replace each delta function by a Lorentzian of half-width $\eta=0.15t$. The main pole at $k=0$ then has height $w/(\pi\eta)=0.438/(0.471t)=0.93/t$. The computed maximum is $0.95/t$, the difference being the tails of the other poles. At $k=\pi/4$ the maximum is $0.61/t$, at $-3.34t$. The two tabulated poles, $0.39t=2.6\eta$ apart, supply only $0.35/t+0.06/t=0.41/t$ there; the rest comes from weaker poles not listed in the table. The width $\eta$ is a drawing aid: CPT with finite clusters yields discrete poles, and no lifetime can be read from it.

The program published with this text carries out the numerical checks for clusters up to $L=6$ and for the ring at $\omega=4i\,t$; the Bethe-ansatz values, the values for $L=8$ and $10$, the poles for $L=4$ at $k=0$, the other frequencies and the effect of adding $K$ are not part of it.

## Computed values

```
hopping t = 1.0 (unit of energy), U = 8.0 t
Two dimers joined by lam, frequency 1i t:
 error inside a dimer, lam=0.10 t: 7.953e-05 1/t
 error inside a dimer, lam=0.05 t: 1.990e-05 1/t
 error between dimers, lam=0.10 t: 3.484e-05 1/t
 error between dimers, lam=0.05 t: 4.345e-06 1/t
 power of lam inside: 1.998, between: 3.003
 largest error at U=0, lam=0.7 t: 1.6e-15 1/t
Two atoms, omitted second-order term of G(tau) per lam^2:
 U=4.0 t, level=-1.5 t, beta=2.0 1/t, tau=0.7 1/t
 cumulant integral:     -0.073285 1/t^2
 exact minus CPT:       -0.073285 1/t^2
 cumulant integral U=0: -2.9e-18 1/t^2
Single-particle gap (t): L, isolated, CPT, |k| of CPT edge / pi
 2  6.9443  5.5440  0.5000
 4  5.8182  5.1959  0.0000
 6  5.3758  5.0448  0.1667
 closed form for L=2: 5.5440 t
Six-site ring, frequency 4i t, dimers as clusters:
 largest |G(k)| exact:       0.14384 1/t
 largest error, CPT:         0.00874 1/t
 largest error, uncoupled:   0.01985 1/t
 n(k=0) per spin: exact 0.7960, CPT 0.7650, uncoupled 0.7236
CPT spectral function, L=6, removal side, broadening 0.15 t
k/pi: two strongest poles (t) [weight]; n(k); peak of A: w (t), A (1/t)
 0.00: -4.584 [0.4380], -3.233 [0.2020]; 0.7796; -4.585, 0.9472
 0.25: -3.389 [0.1867], -2.998 [0.1804]; 0.7248; -3.335, 0.6095
 0.50: -2.522 [0.2476], -6.272 [0.0643]; 0.5000; -2.525, 0.5382
 0.75: -3.389 [0.0727], -5.856 [0.0446]; 0.2752; -3.395, 0.1701
 1.00: -5.066 [0.1532], -6.124 [0.0422]; 0.2204; -5.065, 0.3276
```
